# Wedged rotating analysers: odd harmonics and the ellipsometric second harmonic

## Definitions and conventions

Light passes a fixed polariser, reflects from the sample, passes a rotating analyser and reaches a detector. The polariser azimuth \(P\) and the analyser azimuth \(A\) are measured from the plane of incidence. The reflection coefficients define \(\Psi\) and \(\Delta\) through \(r_p/r_s=\tan\Psi\,e^{i\Delta}\). The source is steady, the angle scale is correct, and the detector responds equally to all polarisations unless stated otherwise.

The analyser passes the field \(r_p\cos P\cos A+r_s\sin P\sin A\). Its squared modulus, divided by \(|r_s|^2\), is

\[
\tan^2\Psi\cos^2P\cos^2A+\sin^2P\sin^2A+2\tan\Psi\cos\Delta\,\sin P\cos P\,\sin A\cos A .
\]

Writing \(\cos^2A\), \(\sin^2A\) and \(\sin A\cos A\) in terms of \(2A\), and dividing by the mean, gives the ideal signal

\[
s(A)=1+\alpha\cos2A+\beta\sin2A,
\]
\[
\alpha=\frac{\tan^2\Psi-\tan^2P}{\tan^2\Psi+\tan^2P},\qquad
\beta=\frac{2\tan\Psi\cos\Delta\tan P}{\tan^2\Psi+\tan^2P}.
\]

The first relation gives \(\tan^2\Psi=\tan^2P\,(1+\alpha)/(1-\alpha)\). For \(0<P<90^\circ\), \(\sqrt{1-\alpha^2}=2\tan\Psi\tan P/(\tan^2\Psi+\tan^2P)\), so the second gives \(\cos\Delta=\beta/\sqrt{1-\alpha^2}\). For \(-90^\circ<P<0\) the right-hand side changes sign. The cosine leaves the sign of \(\Delta\) undetermined; values below use the branch from 0 to 180°.

With \(z=\alpha+i\beta\), the ideal signal is

\[
s=1+\tfrac12 z e^{-2iA}+\tfrac12 z^*e^{2iA}.
\]

For a recorded signal \(I(A)\), the instrument reports

\[
\hat z=\frac{2\langle I e^{2iA}\rangle}{\langle I\rangle},
\]

where the brackets average over the analysed record. For \(I=s\) and whole turns, \(\hat z=z\).

## How the wedge modulates the signal

Let the beam enter the analyser normally, on the rotation axis, and leave through a face tilted by a small angle \(\varepsilon\). Snell's law gives an exit angle \(n\varepsilon\) from the tilted normal, so the beam is deviated by \((n-1)\varepsilon\) towards the thick side. At distance \(L\) the spot describes a circle of radius \(R=L(n-1)\varepsilon\). If the thick side lies at angle \(\chi\) from the transmission axis, the displacement from the circle's centre is

\[
\mathbf r=R\,(\cos(A+\chi),\ \sin(A+\chi)).
\]

The loss in the analyser stays constant, because path, tilt and transmitted polarisation turn together. The modulation arises at the detector, whose response \(S\) depends on position. Relative to its value at the circle's centre,

\[
\frac{S}{S_0}=1+\mathbf g\cdot\mathbf r+\tfrac12\,\mathbf r\cdot h\,\mathbf r+\dots,
\]

where \(\mathbf g\) and \(h\) hold the first and second derivatives of \(S\) divided by \(S_0\). If \(\mathbf g\) points at azimuth \(\gamma\), the linear term is

\[
R|\mathbf g|\cos(A+\chi-\gamma)=m\cos(A-\phi),\qquad m=R|\mathbf g|,\quad \phi=\gamma-\chi .
\]

Keeping this term alone, \(I=s\,[1+m\cos(A-\phi)]\). Write the cosine as \(\tfrac12(e^{iA}e^{-i\phi}+e^{-iA}e^{i\phi})\) and multiply. A term in \(e^{iA}\) arises in two ways: from \(e^{iA}\) times the constant, and from \(e^{-iA}\) times \(e^{2iA}\). A term in \(e^{3iA}\) arises from \(e^{iA}\) times \(e^{2iA}\). Hence

\[
I=s+\left(u_1e^{iA}+u_3e^{3iA}+\text{c.c.}\right),
\]
\[
u_1=\frac m2\left(e^{-i\phi}+\tfrac12z^*e^{i\phi}\right),\qquad
u_3=\frac m4\,z^*e^{-i\phi}.
\]

The added harmonics are the first and third. The third has amplitude \(2|u_3|=m|z|/2\).

## Why whole turns protect the second harmonic

Over a whole turn \(\langle e^{ikA}\rangle=0\) for every nonzero integer \(k\). The added terms therefore vanish from \(\langle I\rangle\). Multiplied by \(e^{2iA}\), they become harmonics \(3,5,1,-1\), which also vanish. So \(\hat z=z\) for any \(m\) in this linear-gradient model, not merely for small \(m\).

A symmetry extends the first-order result to a curved response. Turning the analyser by \(\pi\) leaves \(s\) unchanged but reverses \(\mathbf r\). Replacing \(R\) by \(-R\) is thus the same as shifting the record by half a turn. The weight \(e^{2iA}\) has period \(\pi\), and a whole-turn average does not depend on its starting point. Therefore

\[
\hat z(-R)=\hat z(R),
\]

and the expansion in \(R\) has no linear term. The argument also holds if the detector output is a nonlinear, instantaneous function of the received signal. Such nonlinearity may bias \(\hat z\) even at \(R=0\), but it adds nothing linear in \(R\).

## What a half-turn record does

The ideal signal repeats every half turn, so half a turn seems sufficient. The modulation does not repeat. For odd \(k\) and a record from \(A_0\) to \(A_0+\pi\),

\[
W_k=\frac1\pi\int_{A_0}^{A_0+\pi}e^{ikA}\,dA
=\frac{e^{ikA_0}(e^{ik\pi}-1)}{ik\pi}=\frac{2i}{k\pi}e^{ikA_0}.
\]

The odd harmonics now add \(D\) to \(\langle I\rangle\) and \(N\) to \(\langle Ie^{2iA}\rangle\):

\[
D=2\,\mathrm{Re}(u_1W_1+u_3W_3),\qquad
N=u_1W_3+u_3W_5+u_1^*W_1+u_3^*W_{-1}.
\]

Thus \(\hat z=(z+2N)/(1+D)\), and

\[
\hat z-z=\frac{2N-zD}{1+D}.
\]

Both \(N\) and \(D\) are proportional to \(m\), so this bias is of first order. In the next half turn each \(W_k\) changes sign and the first-order bias reverses. In a record of \(J\) half turns, with \(J\) odd, all but one cancel in pairs; \(N\) and \(D\) are divided by \(J\).

## What remains at second order

Put \(\theta=A+\chi\). The quadratic detector term is

\[
\tfrac12\mathbf r\cdot h\,\mathbf r=\frac{R^2}{4}\left[h_{xx}+h_{yy}+(h_{xx}-h_{yy})\cos2\theta+2h_{xy}\sin2\theta\right].
\]

Call the constant part \(\mu_0\). The rest is \(\mathrm{Re}(we^{-2iA})\), with

\[
w=\frac{R^2}{4}(h_{xx}-h_{yy}+2ih_{xy})\,e^{-2i\chi}.
\]

This is a real twice-per-turn modulation, with the same period as the wanted signal. Multiplying it by \(s\) gives

\[
\langle I\rangle=1+\mu_0+\tfrac12\mathrm{Re}(wz^*),\qquad
2\langle Ie^{2iA}\rangle=z(1+\mu_0)+w .
\]

On division \(\mu_0\) cancels to this order, leaving

\[
\hat z-z\simeq w-\tfrac12 z\,\mathrm{Re}(wz^*).
\]

The next correction is of order \(R^4\), because \(\hat z\) is even in \(R\). The \(R^2\) bias vanishes if the response has equal curvature in all directions at the circle's centre.

## Size of the effect for an oxide film on germanium

Take 50 nm of SiO\(_2\) on Ge at 633 nm, 70° incidence and \(P=45°\). The rough indices 1.46 and \(5.5+0.7i\) give \(\alpha=-0.5110\) and \(\beta=-0.1784\), so \(|z|=0.541\).

The wedge has \(\varepsilon=1\) mrad and \(n=1.5\), with \(L=200\) mm and \(\chi=70°\). Hence \(R=200\times0.5\times10^{-3}=0.1\) mm. The detector response is the Gaussian \(\exp(-x^2/2w_x^2-y^2/2w_y^2)\), with \(w_x=2\) mm and \(w_y=3\) mm. The circle is centred at \((0.5,0.3)\) mm. Therefore

\[
\mathbf g=\left(-\frac{0.5}{4},-\frac{0.3}{9}\right)=(-0.1250,-0.0333)\ \text{mm}^{-1},
\]

which gives \(m=0.1\times0.1294=0.0129\) and \(\phi=124.9°\). The predicted third harmonic is \(0.0129\times0.541/2=0.0035\) of the mean, as found from the full signal.

For a half turn starting at \(A_0=0\), the formulas give \(D=0.0085\) and \(2N=-0.0075-0.0069i\). Then

\[
2N-zD=-0.0032-0.0054i .
\]

The full calculation gives \(-0.0029-0.0052i\) for this half turn and \(+0.0034+0.0056i\) for the next. Half their difference reproduces the linear formula; the mismatch in magnitude is the even, second-order part.

For whole turns, differentiating the Gaussian twice gives \(h_{xx}=0.1250^2-1/4=-0.234\), \(h_{yy}=0.0333^2-1/9=-0.110\) and \(h_{xy}=0.0042\), all in mm\(^{-2}\). With \(R^2/4=0.0025\) mm\(^2\), this yields \(w=(2.5+1.8i)\times10^{-4}\) and a bias of \((2.1+1.7i)\times10^{-4}\), in agreement with the full calculation.

Halving the wedge angle, with all else fixed, reduces the whole-turn bias by a factor of 4.00 and the half-turn bias by 1.95. The latter is slightly below 2 because the quadratic part opposes the linear part in this half turn.

With the optical constants held fixed, a least-squares fit of thickness to \(\alpha\) and \(\beta\) gives:

| Record | Error in \(\Psi\) | Error in \(\Delta\) | Thickness error |
|---|---:|---:|---:|
| Half turn from \(A_0=0\) | −0.098° | +0.38° | −0.47 nm |
| Whole turn | +0.007° | −0.013° | +0.020 nm |

Relative to 50 nm, the thickness errors are about 0.9% and 0.04% in magnitude. The half-turn value belongs to this starting azimuth; over all starting azimuths it runs from about −0.55 to +0.60 nm.

## Comparison with real instruments and films

The deviation of 0.5 mrad, or 1.7 arcminutes, is a plausible size for a polarising prism. The response gradient of about 13% per millimetre is steep for the uniform central area of a good photodiode; it better represents a beam near a detector edge or a strongly non-uniform photocathode. A ten times smaller gradient, with all else fixed, would make the linear half-turn bias ten times smaller. Real films also break the assumption of a single layer on a sharp interface. A trial 1 nm GeO\(_2\) interlayer of index 1.6 shifts the fitted oxide thickness by +1.2 nm, raising the real part of the Ge index by 0.1 shifts it by −0.20 nm, and raising the imaginary part by 0.1 shifts it by +0.67 nm. All three exceed the whole-turn wedge error here.

Other instrument faults can matter as much as the wedge. A detector polarisation preference with its axis in the plane of incidence multiplies the signal by \(1+p\cos2A\), which is a second-harmonic modulation without any wedge. For \(p=0.001\) the thickness error is +0.036 nm; for other axis directions it lies between about −0.07 and +0.07 nm. Detector saturation of 0.001 at the mean signal gives +0.029 nm.

An eccentric encoder breaks the half-turn symmetry and allows a bias proportional to both eccentricity and \(m\). For an angle error \(\eta\cos A\) with \(\eta=1\) mrad, this joint term is only 0.0004 nm; its value depends on the phase of the angle error. A beam of 0.5 mm rms radius along each axis averages the detector response and changes the whole-turn wedge error from 0.020 to 0.019 nm.

## What to do

**Analyse whole turns.** If data arrive in half turns, add the unnormalised sums for \(\langle I\rangle\) and \(\langle Ie^{2iA}\rangle\) before dividing. Averaging two separately normalised values of \(\hat z\) removes the linear bias but leaves an additional second-order error, because the two halves have different means.

**Take enough readings.** With \(M\) equally spaced instantaneous readings per turn, harmonics whose orders differ by a multiple of \(M\) cannot be separated. For the linear-gradient signal, which ends at the third harmonic, six readings suffice for \(\hat z\). They do not suffice to measure the third harmonic itself, because orders \(3\) and \(-3\) differ by six. Five readings starting at \(A=0\) turn the third harmonic into a bias \(2u_3=(2.8+2.0i)\times10^{-3}\), even over a whole turn. Detector curvature adds a fourth harmonic at order \(R^2\), so at least seven readings are needed to keep it out of \(\hat z\). Seven still mix it with the third harmonic, because orders \(4\) and \(-3\) differ by seven. An odd \(M\) also loses the half-turn symmetry, since the readings are not mapped onto themselves: with seven readings and a saturation of 0.05 at the mean signal, a bias linear in \(R\), about \(10^{-4}\), returns. Eight readings avoid both problems.

**Monitor the odd harmonics, but read them with care.** An additive once-per-turn background has no third harmonic, whereas the wedge gives \(m=2A_3/|z|\), where \(A_3\) is the third-harmonic amplitude relative to the mean. This estimate becomes poor as \(|z|\) approaches zero. It also assumes a good angle scale: an angle error \(\eta\cos A\) adds \(\eta\cos A\,s'(A)\), which contains first and third harmonics of amplitude \(\eta|z|\) each.

**Do not take absent odd harmonics as proof of accuracy.** If the circle is centred on the peak of the elliptical response, \(\mathbf g=0\) and the odd harmonics vanish. The whole-turn bias is nevertheless \((2.2+2.1i)\times10^{-4}\), slightly larger than for the off-centre circle.

**Reduce or reverse the remaining term.** A smaller \(\varepsilon\) or \(L\) lowers the bias as \(R^2\), provided the circle stays centred on the same detector point. Rotating the detector by 90° about that point reverses \(w\). Averaging the two results then cancels the \(R^2\) bias. The same rotation reverses the polarisation-preference term, so the average also removes that bias to first order in \(p\).

The numerical output below gives further digits for the main results.

## Values computed for the example and the checks

```
wavelength: 633 nm
incidence angle: 70 deg
polariser azimuth: 45 deg
SiO2 index, rough: 1.46 1
Ge index n, k, rough: 5.5, 0.7 (1)
SiO2 thickness: 50.0 nm
Psi: 29.634 deg
Delta (0 to 180 branch): 101.978 deg
alpha: -0.51102 1
beta: -0.17839 1
wedge angle: 1.00 mrad
wedge index: 1.50 1
analyser-detector distance: 200 mm
thick-side azimuth chi: 70 deg
circle centre x, y: 0.5, 0.3 mm
response widths x, y: 2.0, 3.0 mm
circle radius R: 0.1000 mm
relative gradient x, y: -0.1250, -0.0333 1/mm
modulation depth m: 0.01294 1
modulation phase phi: 124.93 deg
first-harmonic amplitude / mean: 0.01540 1
third-harmonic amplitude / mean: 0.00350 1
m recovered from third harmonic: 0.01293 1
half-turn bias, 0 to 180 deg (alpha, beta): -2.936e-03, -5.205e-03 (1)
half-turn bias, 180 to 360 deg (alpha, beta): +3.411e-03, +5.636e-03 (1)
half-turn bias, linear formula (alpha, beta): -3.173e-03, -5.420e-03 (1)
whole-turn bias (alpha, beta): +2.104e-04, +1.695e-04 (1)
whole-turn bias, curvature formula (alpha, beta): +2.104e-04, +1.695e-04 (1)
half-turn bias ratio, full/half wedge: 1.951 1
whole-turn bias ratio, full/half wedge: 4.000 1
whole-turn bias, centred circle (alpha, beta): +2.211e-04, +2.075e-04 (1)
five-reading bias, pure modulation (alpha, beta): +2.839e-03, +2.049e-03 (1)
half-turn error Psi, Delta: -0.0980, +0.3805 deg
half-turn thickness error: -0.4687 nm
whole-turn error Psi, Delta: +0.0070, -0.0133 deg
whole-turn thickness error: +0.0204 nm
Neglected effects, as thickness errors:
detector polarisation preference 0.001: +0.0361 nm
encoder eccentricity 1 mrad times wedge: +0.000350 nm
detector saturation 0.001 at mean signal: +0.0295 nm
whole-turn error with 0.5 mm rms beam: +0.0188 nm
GeO2 interlayer 1 nm, index 1.6: +1.161 nm
Ge index n higher by 0.1: -0.196 nm
```
